# Why the Oxygen 1s Shoulder Does Not Count Oxygen Vacancies

Consider the share $f$ of the oxygen 1s photoemission area that lies in the shoulder on the high-binding-energy side. It is a pure number. In the simplest description, the quantities that can set it are the density $n$ of oxygen sites, the density $n_V$ of vacant sites, the density $h$ of hydroxyl oxygens inside the film (all per volume), the number $N$ of surface hydroxyls per area, and the depth $L$ from which electrons escape. If every emitter is counted with the same weight, multiplying all densities by one factor leaves $f$ unchanged. The arguments of $f$ must then be free of both the unit of length and the unit of count, which leaves three:

$$
f=F\!\left(\frac{N}{nL},\ \frac{h}{n},\ \frac{n_V}{n}\right).
$$

One measured number cannot fix three unknown ratios. To equate $f$ with $n_V/n$ is to assume that the first two ratios do not matter and that the third enters with unit weight. The physics of emission decides whether that is so.

## The belief and its appeal

In a film such as amorphous InGaZnO$_4$, the O 1s line can be fitted with a main peak near 530 eV and a second peak one to two eV higher. The belief is that the main peak comes from oxygen in a complete metal environment, the second from "oxygen vacancies", and that the area ratio therefore measures the vacancy density.

The idea has sense in it. A vacancy changes the surroundings of nearby oxygen atoms, and a change of surroundings can shift a core level. Film treatments can also change the shoulder and the conductivity together, and vacancies are possible donors. But hydrogen can produce the same pair of changes. A hydrogen atom that gives up its electron and binds to an oxide ion,

$$
\mathrm{H}+\mathrm{O}^{2-}\rightarrow \mathrm{OH}^-+e^-,
$$

supplies a carrier and a hydroxyl without any vacancy. A correlation between shoulder and conductivity does not identify the defect.

## What emits an O 1s electron

In the one-electron picture, Fermi's golden rule gives the photocurrent at kinetic energy $E_k$ as

$$
I(E_k)\propto\sum_{i\,\in\,\mathrm{occupied}}
|\langle f|\mathbf A\cdot\mathbf p|i\rangle|^2\,
\delta(h\nu-E_k-E_{B,i}),
$$

where $E_{B,i}>0$ is the binding energy, here measured from the vacuum level, and $h\nu$ is the photon energy. In this one formula $h$ is Planck's constant and $f$ labels the final state. The sum runs over occupied orbitals. An O 1s orbital exists because an oxygen nucleus binds it, and each such nucleus contributes two electrons. Where the nucleus is missing there is no 1s orbital and no term in the sum.

A neutral vacancy may hold two electrons, but these are held by the surrounding ions, far more weakly than a 1s electron is held by its nucleus. A small ring of magnesium and oxygen shows the difference in a restricted Hartree–Fock calculation with the 6-31G basis at fixed geometry. The ring Mg$_2$O$_2$ has two oxygen nuclei and two O 1s levels. With one oxygen removed it has one of each. The highest occupied pair, located mainly on the two magnesium atoms that flank the empty site, is bound by 6.1 eV, against 555 eV for O 1s in the intact ring. The calculation forces all electrons into pairs. A triplet state of this small cluster lies close in energy: about 0.8 eV lower in Hartree–Fock, but about 0.3 eV higher once correlation is included by CCSD in the same basis. The 6.1 eV therefore shows only the scale. Such electrons can be photoemitted, but they appear near the valence levels, hundreds of eV away from O 1s.

## What moves the line

Let the electrostatic potential near an oxygen nucleus at $\mathbf R$ change by $\Delta V(\mathbf r)$. The electron has charge $-e$, so to first order its 1s orbital energy changes by

$$
\Delta\varepsilon=-e\int|\phi_{1s}(\mathbf r)|^2\Delta V(\mathbf r)\,d^3r
\approx-e\,\Delta V(\mathbf R).
$$

The last step uses the small size of the 1s orbital, over which $\Delta V$ hardly varies. With frozen orbitals $E_B=-\varepsilon$. In reality the other electrons relax around the core hole and lower the final energy by $R_{\rm rel}$, so $E_B=-\varepsilon-R_{\rm rel}$ and

$$
\Delta E_B\approx e\,\Delta V(\mathbf R)-\Delta R_{\rm rel}.
$$

A proton attached to an oxide ion raises $V$ at its nucleus and so raises the binding energy. In the ring with one dissociated water molecule, two ring oxygens differ by one attached proton. The protonated one has a 1s orbital binding energy higher by 3.80 eV, while the potential difference gives 3.85 eV.

Relaxation can be included by the equivalent-core approximation. To the valence electrons, an oxygen nucleus with one 1s electron missing looks like a fluorine nucleus with a full 1s shell, since $8-1=9-2$. Comparing total energies with fluorine placed at either site gives a shift of 6.0 eV in this basis; a larger basis with diffuse and polarisation functions lowers it to about 5.6 eV.

The hydroxyl bound to a single magnesium is a useful warning. Its orbital energy is shifted by only 0.02 eV from that of the oxide ion, but the equivalent-core shift is 2.2 eV. In the larger basis the two values are about 0.4 and 2.0 eV. In this cluster the final state supplies most of its shift. These values show a mechanism and a sign. The cluster lacks the surrounding solid and its screening, so they are not predictions for InGaZnO$_4$.

The same model does not show that oxygen next to a vacancy stays in the main peak. The oxygen left in the ring has a 1s orbital binding energy 1.3 eV higher than in the intact ring. That value is relative to vacuum and contains any shift common to the whole cluster, which an energy calibration on another line would remove. The ring is too small to separate the two parts reliably, and the value belongs to the closed-shell state. The larger basis changes it to 1.2 eV, and in the Hartree–Fock triplet state the shift is larger, 2 to 4 eV depending on the basis. Shifted neighbours must therefore be kept as a possibility, and they are treated below.

## The shoulder fraction

Take a thick, uniform film. An electron leaving depth $z$ at angle $\theta$ from the normal travels $z/\cos\theta$. With attenuation length $\lambda$ it survives with probability $e^{-z/L}$, where $L=\lambda\cos\theta$. A uniform density $\rho$ of emitters contributes

$$
\rho\int_0^\infty e^{-z/L}\,dz=\rho L
$$

per surface area. Surface hydroxyls lie at $z=0$ and contribute $N$. The density of oxygen atoms present in the film is $n-n_V$, of which $h$ are hydroxyl oxygens. Assume first that hydroxyls alone form the shoulder. With one common sensitivity factor $K$,

$$
I_{\rm shoulder}=K(N+hL),\qquad
I_{\rm total}=K[N+(n-n_V)L],
$$

and therefore

$$
f=\frac{N+hL}{N+(n-n_V)L}.
$$

The vacancy density is absent from the numerator. It enters the denominator because missing atoms reduce the total. At fixed $N$, $h$ and $L$,

$$
\frac{f(n_V)}{f(0)}-1
=\frac{N+nL}{N+(n-n_V)L}-1
=\frac{n_VL}{N+(n-n_V)L}.
$$

Vacancies thus raise the fraction slightly, while adding nothing to the shoulder itself.

Chemistry can even drive the two in opposite directions. Let a water molecule fill a doubly charged vacancy and pass one proton to a neighbouring oxide ion. One vacancy disappears and two hydroxyls appear. If a small number $\eta$ of such events occurs per volume, the numerator of $f$ grows by $2\eta L$ and the denominator by $\eta L$. Writing $D=N+(n-n_V)L$, the first-order change is

$$
\delta f=\frac{2\eta L-f\,\eta L}{D}=\frac{(2-f)\,\eta L}{D}>0 .
$$

As long as hydroxyls alone form the shoulder, it grows while the number of vacancies falls, because each filled vacancy leaves two hydroxyls. If the neighbours of vacancies were shifted as well, filling a vacancy could return them to the main peak, and the shoulder could shrink.

## Two films

For a mass density of 6.1 g/cm$^3$, InGaZnO$_4$ has $n=46.8$ nm$^{-3}$, or $4.68\times10^{22}$ cm$^{-3}$. Take $\lambda=1.8$ nm and $h=0.5$ nm$^{-3}$ for both films. The air-exposed film has $N=10$ nm$^{-2}$ and $n_V=0.1$ nm$^{-3}$, which is $10^{20}$ cm$^{-3}$. At normal emission

$$
f=\frac{10+0.5\times1.8}{10+(46.8-0.1)\times1.8}
\approx\frac{10.9}{94.1}=11.6\,\%.
$$

Read as a vacancy share, this gives $0.116\times4.68\times10^{22}\approx5.4\times10^{21}$ cm$^{-3}$, which is 54 times the density put in. The real vacancies change $f$ by 0.19% of its own value.

The cleaner film has $N=2$ nm$^{-2}$ and ten times more vacancies, $10^{21}$ cm$^{-3}$. Its fraction is

$$
f=\frac{2+0.9}{2+(46.8-1.0)\times1.8}\approx3.4\,\%.
$$

Under the stated assumption, the film with more vacancies has the smaller shoulder.

## If the neighbours are shifted after all

Now grant the belief its strongest form: every oxygen next to a vacancy falls in the shoulder. Let a fraction $x=n_V/n$ of sites be vacant at random, and let each site have $z$ neighbouring oxygen sites. All neighbours of a given oxygen are present with probability $(1-x)^z$, so the affected share of the oxygen atoms in the film is

$$
p=1-(1-x)^z\approx zx\qquad(zx\ll1).
$$

This is a count of neighbours. It exceeds the vacancy share by a factor near $z$ when vacancies are dilute, and it saturates when they are not. On a face-centred cubic oxygen lattice with $z=12$ and $x=2\%$, one random sample gave 22.3%, against 21.5% from the formula. The formula is the expected value for independent vacancies. The difference is a chance deviation of that sample, and an unusually large one.

An amorphous film has no single value of $z$, so take $z=12$ as an example. For the air-exposed film, $x=0.21\%$ and $p=2.5\%$, well below the hydroxyl share. For the cleaner film, $x=2.1\%$ and $p=23\%$. There the neighbours would dominate, and the order of the two shoulders would reverse. With only four neighbours per site it would not. The ranking found above is therefore safe only if neighbours remain in the main peak. The failure of the count does not: with twelve shifted neighbours per vacancy the shoulder overstates the vacancies of the cleaner film more than tenfold, and without them the shoulder comes from hydroxyls.

## What a measurement can separate

Changing the emission angle changes $L$. For the hydroxyl model, the ratio of shoulder to main peak is

$$
\frac{f}{1-f}=\frac{N+hL}{(n-n_V-h)L}
=\frac{h+N/L}{n-n_V-h}.
$$

A surface species gives a term proportional to $1/L$, and a uniform bulk species gives a constant. For the air-exposed film, $f$ rises from 11.6% at $0^\circ$ to 20% at $60^\circ$. With $N=0$ it would not change with angle. This separates a species near the surface from a uniform bulk species, but it identifies neither. A uniformly distributed shifted neighbour looks like a bulk hydroxyl, and shifted neighbours concentrated in the top few tenths of a nanometre look much like surface hydroxyls. An independent measurement of hydrogen helps, because it limits how many hydroxyls there can be.

Vacancies do reduce the total oxygen signal. In the cleaner film the loss is 2.1%. If the ratio of oxygen to metal signal is known to 5%, that error alone corresponds to at least $2.3\times10^{21}$ cm$^{-3}$ of vacancies, more than either film contains.

The film parameters are rough assumed values for an amorphous InGaZnO$_4$ film under Al K$\alpha$ radiation, and 2% vacant sites is a deliberately high choice. Real surfaces break the assumption of an undamped signal below the hydroxyls. A hydroxyl layer 0.25 nm thick, with its oxygen atoms at the top, raises the air-exposed fractions to 13% at $0^\circ$ and 25% at $60^\circ$. Oxygen atoms deeper in the layer are damped too, which makes the rise smaller. An attenuation length 20% shorter or longer gives 14% or 10% at normal emission, without the layer. Adsorbed water and carbonate can add further oxygen near the shoulder and are not included.

The fit itself matters too. A single line 1.3 eV wide, with 20% of its peak height from a Lorentzian and the rest from a Gaussian, fitted by two Gaussians of the same fixed width, one at the line centre and one 1.6 eV higher, yields a false shoulder of 2.8%. That is 13 times the vacant share of the air-exposed film, from a spectrum with no second species at all. The size depends on the fit: a constant background fitted along with the peaks over a window from 5 eV below to 6 eV above the line centre reduces it to 1.7%, still 8 times that share. The numerical output below lists the values for both films.

## Values computed for the example and the checks

```
CLUSTERS, RHF/6-31G, fixed geometry
Mg-O, O-H, terminal Mg-OH distances: 1.9, 0.96, 1.85 angstrom
Mg2O2: oxygen nuclei 2, O 1s levels 2
Mg2O + vacancy: oxygen nuclei 1, O 1s levels 1
Mg2O2 + H2O: oxygen nuclei 3, O 1s levels 3
vacancy electron pair, binding energy: 6.14 eV
its height above next occupied level: 3.56 eV
O 1s orbital binding energy in Mg2O2: 555.03 eV
O 1s shift next to neutral vacancy: +1.34 eV
Shifts relative to the oxide ion of the same wet cluster:
protonated oxide, orbital energy: +3.80 eV
protonated oxide, nuclear potential: +3.85 eV
protonated oxide, equivalent core: +6.03 eV
terminal hydroxyl, orbital energy: +0.02 eV
terminal hydroxyl, equivalent core: +2.24 eV
FILM, rough values for amorphous InGaZnO4
mass density: 6.1 g/cm3; molar mass: 313.92 g/mol
oxygen-site density: 4.681e+22 cm^-3 = 46.81 nm^-3
photon energy: 1486.7 eV; O 1s line: 530.0 eV
kinetic energy (work function ignored): 956.7 eV
attenuation length: 1.8 nm; n*lambda: 84.3 nm^-2
bulk hydroxyl density: 5.0e+20 cm^-3
air-exposed: surface OH 10.0 nm^-2, vacancies 1.0e+20 cm^-3
  vacant share of oxygen sites: 0.214 %
  shoulder fraction at 0 deg: 11.59 %
  shoulder fraction at 60 deg: 20.08 %
  bound if all 12 neighbours shifted: 2.53 %
cleaner: surface OH 2.0 nm^-2, vacancies 1.0e+21 cm^-3
  vacant share of oxygen sites: 2.136 %
  shoulder fraction at 0 deg: 3.43 %
  shoulder fraction at 60 deg: 5.67 %
  bound if all 12 neighbours shifted: 22.83 %
air-exposed, misread vacancy density: 5.42e+21 cm^-3
misread / assumed vacancy density: 54.2
relative shoulder change due to vacancies: 0.191 %
cleaner film, total O 1s loss by vacancies: 2.09 %
fcc test, vacant share: 2.0 %
fcc test, neighbours counted: 22.30 %
fcc test, neighbours by formula: 21.53 %
NEGLECTED EFFECTS, air-exposed film
with 0.25 nm OH-layer damping, 0 deg: 12.96 %
with 0.25 nm OH-layer damping, 60 deg: 24.71 %
lambda 20% shorter / longer, 0 deg: 13.88 / 9.99 %
line width 1.3 eV, splitting 1.6 eV, Lorentz share 20 %
false shoulder from Gaussian fit of one line: 2.78 %
oxygen/metal ratio error assumed: 5 %
vacancy density equal to that error: 2.34e+21 cm^-3
```
